# The clamped electro-optic tensor as an electronic term plus a sum over TO modes

## One mode, one direction

Take a crystal with cell volume $\Omega$, one vibrational coordinate $q$ of unit mass, and all fields along one axis. Units are Hartree atomic units in the Gaussian convention, $\varepsilon = 1+4\pi\chi$, and $E$ is the macroscopic field inside the crystal. With the electrons in their ground state for each $q$ and $E$, let the electric enthalpy per cell be

$$W(q,E)=\tfrac12\omega^2q^2-pqE-\Omega\left[\tfrac12\chi E^2+\tfrac13\chi^{(2)}E^3\right]-\tfrac12\sqrt\Omega\,\alpha\,qE^2 .$$

The polarization is $P=-W_E/\Omega$, where a subscript on $W$ denotes a partial derivative. Light oscillates too fast for $q$ to follow, so it probes $\partial P/\partial E$ at fixed $q$:

$$\chi_{\rm opt}(q,E)=-\frac{W_{EE}}{\Omega}=\chi+2\chi^{(2)}E+\frac{\alpha q}{\sqrt\Omega}.$$

A slow field does move $q$. Equilibrium, $W_q=0$, reads $\omega^2q=pE+\tfrac12\sqrt\Omega\,\alpha E^2$, so $q=pE/\omega^2$ to first order and

$$\frac{d\chi_{\rm opt}}{dE}=2\chi^{(2)}+\frac{\alpha p}{\sqrt\Omega\,\omega^2}.$$

With $\varepsilon=n^2$, $d(1/\varepsilon)=-d\varepsilon/\varepsilon^2=-4\pi\,d\chi_{\rm opt}/n^4$, and the Pockels coefficient $r=d(1/\varepsilon)/dE$ is

$$r=-\frac{4\pi}{n^4}\left[2\chi^{(2)}+\frac{\alpha p}{\sqrt\Omega\,\omega^2}\right].$$

The field pushes the mode with force $pE$, the mode yields by $1/\omega^2$, and the displacement changes the optical susceptibility through $\alpha$. The squared frequency $\omega^2$ is the curvature of $W$ in $q$ at fixed $E$, and this is what makes $\omega$ the transverse frequency in the general case.

## Assumptions and definitions

The cell holds $N$ atoms with masses $M_\kappa$. Their displacements $\tau_{\kappa\beta}$, equal in all cells, carry the composite index $s=(\kappa\beta)$, and $M$ is the diagonal $3N\times3N$ mass matrix. The electrons are described by independent real parameters $\theta$; in Kohn–Sham theory these are the rotations between occupied and empty orbitals. The functional is $F(\theta,\tau,E)=\mathcal E(\theta,\tau)-\Omega\,\mathbf P(\theta,\tau)\cdot\mathbf E$, with $\mathcal E$ the zero-field energy per cell and $\mathbf P$ the polarization of ions and electrons together.

- **A1.** The crystal is an insulator in the Born–Oppenheimer approximation with classical ions at zero temperature. $F$ is smooth, and at $\tau=0$, $E=0$ it has a minimum in $\theta$ with invertible Hessian $F_{\theta\theta}$. Then $W(\tau,E)=F(\theta(\tau,E),\tau,E)$ on the branch with $F_\theta=0$. In an extended crystal in a field this is a local minimum only, which is enough for derivatives at $E=0$.
- **A2.** The lattice vectors are fixed. "Clamped" refers to the strain; the ions inside the cell are free.
- **A3.** The structure $\tau=0$ is a stable equilibrium at $E=0$: $W_s=0$, and the only zero modes of $W_{st}$ are the three uniform translations.
- **A4.** The cell is neutral and $W$ is unchanged by a uniform translation of all atoms.
- **A5.** The light frequency $\omega_{\rm opt}$ lies far above all phonon frequencies and far below the gap. The modulating field is slow compared with the optical phonons, yet fast compared with the acoustic resonances of the sample, which is how A2 is realized.

All derivatives below are taken at $\tau=0$, $E=0$:

$$\Phi_{st}=W_{st},\qquad Z^*_{\gamma s}=-W_{E_\gamma s},\qquad \chi_{ij}=-\frac{W_{E_iE_j}}{\Omega},$$

$$\chi^{(2)}_{ijk}=-\frac{W_{E_iE_jE_k}}{2\Omega},\qquad \frac{\partial\chi_{ij}}{\partial\tau_s}=-\frac{W_{E_iE_js}}{\Omega}.$$

The factor $\tfrac12$ corresponds to $P_i=P_i^{0}+\chi_{ij}E_j+\chi^{(2)}_{ijk}E_jE_k$ at fixed ions (repeated Cartesian indices are summed): differentiating $P_i$ twice gives $2\chi^{(2)}_{ijk}$. As a mixed derivative of one function, this static $\chi^{(2)}$ is symmetric in all three indices. The tensor $\varepsilon=1+4\pi\chi$ is the clamped-ion dielectric tensor $\varepsilon^\infty$.

The modes solve $\Phi u_m=\omega_m^2Mu_m$ with $u_m^{T}Mu_n=\delta_{mn}$. The mode polarity and the Raman susceptibility are

$$p_{m\gamma}=\sum_sZ^*_{\gamma s}u_m(s),\qquad \alpha^m_{ij}=\sqrt\Omega\sum_s\frac{\partial\chi_{ij}}{\partial\tau_s}u_m(s).$$

The electro-optic tensor is defined by $\Delta(\varepsilon^{-1})_{ij}=r_{ij\gamma}E_\gamma$, with $\varepsilon$ the tensor seen by the light.

## Theorem

Under A1 to A5, to leading order in the frequency ratios of A5,

$$r_{ij\gamma}=-4\pi\,\varepsilon^{-1}_{ik}\left[2\chi^{(2)}_{kl\gamma}+\frac1{\sqrt\Omega}\sum_{m\ \rm opt}\frac{\alpha^m_{kl}\,p_{m\gamma}}{\omega_m^2}\right]\varepsilon^{-1}_{lj},$$

where the sum runs over the $3N-3$ optical eigenmodes of $\Phi$, the zone-centre force constants at zero macroscopic field. In the principal axes of $\varepsilon$, with $\varepsilon_{ii}=n_i^2$ and no sum over $i,j$,

$$r^{\rm el}_{ij\gamma}=-\frac{8\pi\,\chi^{(2)}_{ij\gamma}}{n_i^2n_j^2},\qquad r^{\rm ion}_{ij\gamma}=-\frac{4\pi}{\sqrt\Omega\,n_i^2n_j^2}\sum_{m\ \rm opt}\frac{\alpha^m_{ij}\,p_{m\gamma}}{\omega_m^2}.$$

## Lemmas

**Lemma 1 (third derivatives from first-order orbitals).** Let $\lambda=(\tau,E)$, let $y=(\theta,\lambda)$ have components $y^I$, and let $X_a=dy/d\lambda_a=(\theta_a,e_a)$ with $e_a$ the unit vector of $\lambda_a$. Then

$$\theta_a=-F_{\theta\theta}^{-1}F_{\theta a},\qquad W_{ab}=F_{ab}+F_{a\theta}\theta_b,\qquad W_{abc}=F_{IJK}X_a^IX_b^JX_c^K .$$

*Proof.* Stationarity, $F_\mu=0$ for every electronic index $\mu$, holds for all $\lambda$. Its derivative with respect to $\lambda_c$ is

$$F_{\mu J}X_c^J=F_{\mu\nu}\theta^\nu_c+F_{\mu c}=0,$$

which gives $\theta_c$ because $F_{\theta\theta}$ is invertible (A1). In Kohn–Sham theory this is the self-consistent Sternheimer equation. Write $y_{ab}$ and $y_{abc}$ for the higher derivatives of $y(\lambda)$; they have electronic components only, since the $\lambda$ part of $y$ is linear in $\lambda$. The chain rule gives $W_a=F_IX_a^I$, then

$$W_{ab}=F_{IJ}X_a^IX_b^J+F_Iy^I_{ab},$$

$$W_{abc}=F_{IJK}X_a^IX_b^JX_c^K+F_{IJ}\left(y^I_{ac}X_b^J+y^I_{bc}X_a^J+y^I_{ab}X_c^J\right)+F_Iy^I_{abc}.$$

The terms $F_Iy^I_{ab}$ and $F_Iy^I_{abc}$ vanish because only electronic $I$ occur and $F_\mu=0$. Each term in the parenthesis has the form $y^\mu_{ab}\,(F_{\mu J}X^J_c)$ and vanishes by the first-order equation. In $W_{ab}$ the electronic part of the sum over $I$ vanishes for the same reason, leaving $F_{aJ}X_b^J=F_{ab}+F_{a\theta}\theta_b$. $\square$

This is the $2n+1$ theorem for $n=1$. Both $\chi^{(2)}$ and $\partial\chi/\partial\tau$ follow from the $3N+3$ first-order responses already needed for $\Phi$, $Z^*$ and $\chi$. The contraction $F_{IJK}$ contains the third functional derivative of the exchange-correlation energy when $F$ is a density functional.

**Lemma 2 (sum rules).** For a uniform translation $t^\beta$, with $t^\beta(\kappa\beta')=\delta_{\beta\beta'}$ for all $\kappa$,

$$\Phi t^\beta=0,\qquad Z^*t^\beta=0,\qquad \sum_s\frac{\partial\chi_{ij}}{\partial\tau_s}t^\beta(s)=0 .$$

*Proof.* By A4, $W(\tau+ct^\beta,E)=W(\tau,E)$ for all $c$, so $\sum_sW_st^\beta(s)=0$ identically in $\tau$ and $E$. Differentiating this identity once with respect to $\tau_t$, once with respect to $E_\gamma$, and twice with respect to $E_i$ and $E_j$ gives the three statements. $\square$

The acoustic modes are $u=t^\beta/\sqrt{\sum_\kappa M_\kappa}$, so they have $p=0$ and $\alpha=0$.

**Lemma 3 (ionic response).** To first order in a static field the equilibrium displacements are, up to a uniform translation,

$$\tau=\sum_{m\ \rm opt}u_m\frac{\mathbf p_m\cdot\mathbf E}{\omega_m^2}.$$

*Proof.* Expanding $W_s(\tau,E)=0$ and using $W_s(0,0)=0$ gives $\Phi\tau-Z^{*T}E=0$; the omitted terms, such as $\tfrac12W_{stu}\tau_t\tau_u$ and $\tfrac12W_{sE_iE_j}E_iE_j$, are of second order in $E$. The vectors $M^{1/2}u_m$ are the orthonormal eigenvectors of the real symmetric matrix $M^{-1/2}\Phi M^{-1/2}$, so the $u_m$ form a basis and $\tau=\sum_mq_mu_m$. Multiplying $\Phi\tau=Z^{*T}E$ from the left by $u_n^T$ and using $u_n^T\Phi u_m=\omega_m^2u_n^TMu_m=\omega_m^2\delta_{nm}$ gives

$$\omega_n^2q_n=\mathbf p_n\cdot\mathbf E .$$

For acoustic $n$ both sides vanish by Lemma 2, so the equation is solvable and $q_n$ is free. For optical $n$, $\omega_n^2>0$ by A3 and the division is allowed. $\square$

**Lemma 4 (what the light sees).** In a slow field $E$ with displacements $\tau$, the optical susceptibility is $-W_{E_iE_j}(\tau,E)/\Omega$, with corrections of relative order $\omega_m^2/\omega_{\rm opt}^2$ from the ions and with the electronic dispersion neglected.

*Proof.* A weak optical field $\delta E\cos\omega_{\rm opt}t$ is followed adiabatically by the electrons when $\omega_{\rm opt}$ is far below the gap, so $W$ still gives the forces and $\Omega\,\delta P_i=-W_{E_iE_j}\delta E_j-W_{E_is}\delta\tau_s$, with the derivatives at $(\tau,E)$. The ions obey $M\,\delta\ddot\tau=-\Phi\,\delta\tau+Z^{*T}\delta E\cos\omega_{\rm opt}t$. Projection on $u_m$ gives the amplitude $\delta q_m=\mathbf p_m\cdot\delta\mathbf E/(\omega_m^2-\omega_{\rm opt}^2)$, which is smaller than its static value by $\omega_m^2/\omega_{\rm opt}^2$. The same holds with $\Phi$ and $Z^*$ taken at $(\tau,E)$, so the term in $\delta\tau$ and its dependence on $E$ are suppressed by this factor. $\square$

## Proof of the theorem

By Lemma 4 and the chain rule along the equilibrium path $\tau(E)$,

$$\frac{d\chi_{kl}}{dE_\gamma}=-\frac{W_{E_kE_lE_\gamma}}{\Omega}-\sum_s\frac{W_{E_kE_ls}}{\Omega}\frac{d\tau_s}{dE_\gamma}=2\chi^{(2)}_{kl\gamma}+\sum_s\frac{\partial\chi_{kl}}{\partial\tau_s}\frac{d\tau_s}{dE_\gamma}.$$

Lemma 3 gives $d\tau_s/dE_\gamma=\sum_mu_m(s)p_{m\gamma}/\omega_m^2$, and the undetermined translation drops out by the third sum rule of Lemma 2. With $\sum_s(\partial\chi_{kl}/\partial\tau_s)u_m(s)=\alpha^m_{kl}/\sqrt\Omega$ this is the bracket of the theorem. Differentiating $\varepsilon\varepsilon^{-1}=1$ gives $d\varepsilon\,\varepsilon^{-1}+\varepsilon\,d(\varepsilon^{-1})=0$, hence $d(\varepsilon^{-1})=-\varepsilon^{-1}d\varepsilon\,\varepsilon^{-1}$, and $d\varepsilon=4\pi\,d\chi$. In principal axes $\varepsilon^{-1}_{ik}=\delta_{ik}/n_i^2$. $\square$

## Remarks

**Invariances.** The sign of $u_m$ enters $\alpha^mp_m$ twice and cancels. Within a degenerate level the sum contains only $\sum_mu_mu_m^T$, which an orthogonal mixing of the $u_m$ leaves unchanged. The total $r^{\rm ion}$ does not depend on the masses: $\Phi\tau=Z^{*T}E$ contains none, two solutions differ by a translation (A3), and $\chi$ does not see a translation. The separate terms can depend on the masses, so the share assigned to one mode is in general not a static property. It is one, for masses that are equal on equivalent atoms, when symmetry fixes the eigenvector up to a translation and a scale factor, or makes $\alpha^m$ or $p_m$ vanish.

**Static dielectric tensor.** With relaxed ions, $\Omega\,dP_i=\Omega\chi_{ij}dE_j+\sum_sZ^*_{is}d\tau_s$, and Lemma 3 gives

$$\varepsilon^0_{ij}=\varepsilon_{ij}+\frac{4\pi}{\Omega}\sum_{m\ \rm opt}\frac{p_{mi}p_{mj}}{\omega_m^2}.$$

For a single polar mode along $\gamma$, $1/\omega^2=\Omega(\varepsilon^0-\varepsilon)_{\gamma\gamma}/(4\pi p^2)$, so $r^{\rm ion}_{ij\gamma}=-\sqrt\Omega\,(\alpha_{ij}/p)(\varepsilon^0-\varepsilon)_{\gamma\gamma}/(n_i^2n_j^2)$. As long as $\alpha$, $p$ and the indices stay fixed, a softening polar mode raises $|r^{\rm ion}_{ij\gamma}|$ and $(\varepsilon^0-\varepsilon)_{\gamma\gamma}$ in the same proportion. Since $q\propto E/\omega^2$, the range of fields in which the anharmonic terms omitted in Lemma 3 are small shrinks at the same time, and at $\omega^2\le0$ A3 fails and the formula has no meaning.

**Finite modulation frequency.** For $E\cos\omega_0t$ and undamped harmonic ions, $(\Phi-\omega_0^2M)\tau=Z^{*T}E$, and the projection of Lemma 3 replaces $\omega_m^2$ by $\omega_m^2-\omega_0^2$. For $\omega_0$ far above the phonons only $r^{\rm el}$ remains. Near a resonance damping is needed.

**Other frequency regimes.** Below the acoustic resonances a free sample strains, and the chain rule adds the elasto-optic tensor, taken with relaxed ions at fixed $E$, contracted with the piezoelectric strain per unit field. If the probe is itself slow, Lemma 4 does not apply: Lemma 1 with one atom held fixed and the other displacements counted among the variational parameters shows that the fully relaxed third derivative also contains $W_{E\tau\tau}$ and $W_{\tau\tau\tau}$ contracted with $d\tau/dE$. If $\omega_{\rm opt}$ approaches the gap, the chain rule survives, but $\varepsilon$, $\alpha^m$ and $\chi^{(2)}$ become functions of $\omega_{\rm opt}$, are no longer derivatives of $W$, and $\chi^{(2)}_{ij\gamma}$ loses its full index symmetry.

**Symmetry.** A mode contributes only if both $\alpha^m$ and $p_m$ are nonzero, that is, if it is Raman and infrared active. With an inversion centre, $\mathbf E\to-\mathbf E$ leaves the second-rank tensor $\varepsilon$ unchanged, so $r=-r=0$. Term by term, $\chi^{(2)}=0$, even modes have $p=0$ and odd modes have $\alpha=0$.

## Why the modes are transverse

Consider a phonon whose wave vector points along the unit vector $\hat{\mathbf n}$, is small compared with the reciprocal lattice vectors, and is large compared with $\omega_m/c$, so that retardation is negligible. Its macroscopic field is then longitudinal, $\mathbf E=E\hat{\mathbf n}$, and $\hat{\mathbf n}\cdot\mathbf D=0$ for the oscillating part gives

$$E=-\frac{4\pi}{\Omega}\,\frac{\sum_m(\hat{\mathbf n}\cdot\mathbf p_m)\,q_m}{\hat{\mathbf n}\cdot\varepsilon\,\hat{\mathbf n}}.$$

The force of this field on $q_m$ is $(\hat{\mathbf n}\cdot\mathbf p_m)E$. If $\mathbf p_m\perp\hat{\mathbf n}$, mode $m$ neither produces the field nor feels it, and it oscillates at the frequency $\omega_m$ given by $\Phi$. In this sense the polar modes in the theorem are transverse. A mode with $\hat{\mathbf n}\cdot\mathbf p_m\ne0$ feels an additional restoring force, which is the origin of the higher LO frequency.
